# Choosing the Truncation of the Extended Nijboer-Zernike Series for Defocused Images: a numerical check

```python
"""
Result under test: the extended Nijboer-Zernike Bessel series for the image
of a point, and the bound on the error made by truncating it.

  U(r,phi;f) = (1/pi) Int exp(i f rho^2) P(rho,theta)
               exp(2 pi i r rho cos(theta-phi)) rho drho dtheta
             = 2 Sum beta_nm i^m V_nm(v,f) cos(m phi),   v = 2 pi r
  V_nm = exp(i f) Sum_{k>=0} (-2 i f)^k
         Sum_j (-1)^j C(j+k,k) c_j J_{m+k+1+2j}(v) / v^(k+1)
  Keeping k < L: |error of U| <= Sum|beta| |f|^L / (L+1)!

rho, theta: pupil coordinates (unit disk); r: image radius in lambda/NA;
f: defocus phase at the pupil edge (rad); P: pupil function with Zernike
coefficients beta_nm (radial polynomials equal to 1 at the edge);
c_j: coefficients of R_nm/rho^m in Jacobi polynomials P_j^(k,m)(2rho^2-1).
"""
import numpy as np
import mpmath as mp
from math import comb, factorial as fac
from scipy.special import jv, eval_jacobi


def zernike_radial(n, m, rho):
    """Radial polynomial from its explicit power sum."""
    p, q = (n - m) // 2, (n + m) // 2
    return sum((-1)**s * (fac(n - s) // (fac(s) * fac(q - s) * fac(p - s)))
               * rho**(n - 2 * s) for s in range(p + 1))


def connection(n, m, k, j):
    p, q = (n - m) // 2, (n + m) // 2
    top = comb(k, p - j) * (m + k + 1 + 2 * j) * fac(q + j) * fac(m + j + k)
    return (-1)**(p - j) * (top / (fac(q + j + k + 1) * fac(m + j)))


def bessel_ratio(order, power, v):
    """J_order(v) / v^power, by its power series when v < 1."""
    small = v < 1.0
    vs = np.where(small, v, 0.5)
    vl = np.where(small, 1.0, v)
    series = sum((-1)**s * (1 / (fac(s) * fac(order + s))) * (vs / 2)**(2 * s)
                 for s in range(10))
    near = 0.5**order * vs**(order - power) * series
    return np.where(small, near, jv(order, vl) / vl**power)


def series_sums(n, m, v, f, terms):
    """Partial sums of V_nm with 1, 2, ..., terms powers of f."""
    p = (n - m) // 2
    out = np.zeros((terms, v.size), complex)
    for k in range(terms):
        for j in range(max(0, p - k), p + 1):
            c = (-1)**j * comb(j + k, k) * connection(n, m, k, j)
            out[k] += c * bessel_ratio(m + k + 1 + 2 * j, k + 1, v)
        out[k] *= (-2j * f)**k
    return np.exp(1j * f) * np.cumsum(out, axis=0)


# ---------- building blocks against one-dimensional quadrature ----------
nodes, weights = np.polynomial.legendre.leggauss(90)
x1, w1 = (nodes + 1) / 2, weights / 2
v_test = np.array([0.0, 0.3, 1.7, 5.0, 12.0])

err_conn = err_int = err_v = max_radial = 0.0
for n, m in [(0, 0), (3, 1), (4, 0), (5, 5), (8, 2), (9, 3), (12, 0)]:
    radial = zernike_radial(n, m, x1)
    p = (n - m) // 2
    for k in (0, 1, 3, 6):
        expanded = sum(connection(n, m, k, j) * x1**m
                       * eval_jacobi(j, k, m, 2 * x1**2 - 1)
                       for j in range(max(0, p - k), p + 1))
        err_conn = max(err_conn, np.max(abs(expanded - radial)))
    kernel = jv(m, np.outer(v_test, x1))
    exact = kernel @ (w1 * x1 * np.exp(3j * x1**2) * radial)
    err_v = max(err_v, np.max(abs(series_sums(n, m, v_test, 3.0, 40)[-1]
                                  - exact)))
for m in (0, 1, 3):
    for k in (0, 2, 5):
        for j in (0, 1, 4):
            quad = jv(m, np.outer(v_test, x1)) @ (
                w1 * x1**(m + 1) * (1 - x1**2)**k
                * eval_jacobi(j, k, m, 2 * x1**2 - 1))
            closed = ((-1)**j * 2**k * (fac(j + k) // fac(j))
                      * bessel_ratio(m + k + 1 + 2 * j, k + 1, v_test))
            err_int = max(err_int, np.max(abs(quad - closed)))
fine_rho = np.linspace(0, 1, 1001)
for n in range(13):
    for m in range(n % 2, n + 1, 2):
        max_radial = max(max_radial,
                         np.max(abs(zernike_radial(n, m, fine_rho))))
assert err_conn < 1e-9      # power sums of degree 12 cancel several digits
assert err_int < 1e-11
assert err_v < 1e-11
assert max_radial < 1 + 1e-9

# ---------- worked example: rough extreme-ultraviolet regime ----------
wavelength, aperture, defocus = 13.5, 0.33, 60.0          # nm, -, nm
aberration_nm = {(2, 2): 0.5, (3, 1): 0.6, (4, 0): 0.4}   # edge values, nm
wavenumber = 2 * np.pi / wavelength
alpha = {nm: wavenumber * a for nm, a in aberration_nm.items()}


def edge_phase(z):
    return wavenumber * z * (1 - np.sqrt(1 - aperture**2))


def make_mesh(n_rho, n_theta):
    t, w = np.polynomial.legendre.leggauss(n_rho)
    rho, theta = np.meshgrid((t + 1) / 2,
                             2 * np.pi * np.arange(n_theta) / n_theta,
                             indexing="ij")
    weight = (w / 2)[:, None] * 2 * rho / n_theta
    return rho.ravel(), theta.ravel(), weight.ravel()


def aberration_phase(rho, theta):
    return sum(a * zernike_radial(n, m, rho) * np.cos(m * theta)
               for (n, m), a in alpha.items())


def direct(px, py, pupil, mesh):
    """Two-dimensional pupil quadrature; px, py in units lambda/NA."""
    rho, theta, weight = mesh
    phase = 2 * np.pi * (np.outer(px, rho * np.cos(theta))
                         + np.outer(py, rho * np.sin(theta)))
    return np.exp(1j * phase) @ (weight * pupil)


radius_nm = np.linspace(0, 80, 41)
radius = radius_nm * aperture / wavelength
angle = np.linspace(0, np.pi, 7)
px = np.outer(radius, np.cos(angle)).ravel()
py = np.outer(radius, np.sin(angle)).ravel()
shape = (radius.size, angle.size)


def series_image(beta, f, terms):
    """All partial sums of U: index 0 is the number of powers minus one."""
    total = np.zeros((terms,) + shape, complex)
    for (n, m), b in beta.items():
        sums = series_sums(n, m, 2 * np.pi * radius, f, terms)
        total += 2 * b * 1j**m * sums[:, :, None] * np.cos(m * angle)
    return total


mesh = make_mesh(40, 64)
rho, theta, weight = mesh
phi_ab = aberration_phase(rho, theta)
f0 = edge_phase(defocus)
mean_square = np.sum(weight * phi_ab**2)
rms_formula = np.sqrt(sum(a**2 / ((n + 1) * (1 if m == 0 else 2))
                          for (n, m), a in alpha.items()))
assert abs(np.sqrt(mean_square) - rms_formula) < 1e-12

print(f"wavelength {wavelength} nm, NA {aperture}, defocus {defocus} nm")
print(f"image unit lambda/NA = {wavelength / aperture:.2f} nm")
for (n, m), a in aberration_nm.items():
    print(f"aberration n={n} m={m}: {a} nm = {alpha[n, m]:.4f} rad at edge")
print(f"rms aberration {rms_formula / wavenumber:.3f} nm"
      f" = {rms_formula:.4f} rad")
print(f"defocus parameter f = {f0:.4f} rad")
print(f"max error, V series vs quadrature (f=3 rad): {err_v:.1e}")

# unaberrated centre: partial sums and sharpness of the bound
airy = series_image({(0, 0): 1.0}, f0, 20)[:, 0, 0]
centre_exact = np.sum(weight * np.exp(1j * f0 * rho**2))
assert abs(airy[-1] - centre_exact) < 1e-12
assert abs(abs(airy[-1])**2 - (np.sin(f0 / 2) / (f0 / 2))**2) < 1e-12
print("unaberrated centre intensity, L=1..5: "
      + " ".join(f"{abs(u)**2:.4f}" for u in airy[:5]))
print(f"unaberrated centre intensity, converged: {abs(airy[-1])**2:.4f}")
sharpness = abs(airy[7] - centre_exact) / (f0**8 / fac(9))
assert 0.9 < sharpness <= 1.0
print(f"error/bound at that centre, L=8: {sharpness:.3f}")

# truncation error of the linearized pupil
beta_lin = {(0, 0): 1.0}
beta_lin.update({nm: 1j * a for nm, a in alpha.items()})
sum_beta = sum(abs(b) for b in beta_lin.values())
print(f"sum of |beta|, linear pupil: {sum_beta:.4f}")


def truncation_errors(z, terms):
    f = edge_phase(z)
    reference = direct(px, py, np.exp(1j * f * rho**2) * (1 + 1j * phi_ab),
                       mesh).reshape(shape)
    error = np.max(abs(series_image(beta_lin, f, terms) - reference),
                   axis=(1, 2))
    bound = np.array([sum_beta * f**L / fac(L + 1)
                      for L in range(1, terms + 1)])
    assert np.all(error <= bound + 1e-11)     # allowance for rounding
    return f, error, bound


_, error, bound = truncation_errors(defocus, 24)
for L in (2, 4, 6, 8, 10, 12):
    print(f"L={L:2d}: max |dU| {error[L-1]:.2e}, bound {bound[L-1]:.2e}")
tolerance = 1e-8
print(f"powers L needed for |dU| <= {tolerance:.0e}:")
for z in (60.0, 120.0, 240.0):
    f, error, bound = truncation_errors(z, 45)
    predicted = int(np.argmax(bound <= tolerance)) + 1
    observed = int(np.argmax(error <= tolerance)) + 1
    assert error[predicted - 1] <= tolerance
    assert 0 <= predicted - observed <= 2
    print(f" z={z:.0f} nm, f={f:.3f} rad: bound {predicted},"
          f" observed {observed}")

# error of linearizing the aberration, and its quadratic scaling
defocus_factor = np.exp(1j * f0 * rho**2)
exact_image = direct(px, py, defocus_factor * np.exp(1j * phi_ab),
                     mesh).reshape(shape)
linear_image = series_image(beta_lin, f0, 20)[-1]
lin_error = np.max(abs(linear_image - exact_image))
half_exact = direct(px, py, defocus_factor * np.exp(0.5j * phi_ab),
                    mesh).reshape(shape)
beta_half = {nm: (b if nm == (0, 0) else b / 2) for nm, b in beta_lin.items()}
half_error = np.max(abs(series_image(beta_half, f0, 20)[-1] - half_exact))
assert lin_error <= mean_square / 2 + 1e-12
assert 3.5 < lin_error / half_error < 4.5
print(f"linearization: max |dU| {lin_error:.2e},"
      f" bound {mean_square / 2:.2e}")
print(f"its ratio, full to half aberration: {lin_error / half_error:.2f}")


def project(degree):
    """Zernike coefficients of exp(i Phi) and the rms pupil residual."""
    pupil = np.exp(1j * phi_ab)
    beta, rebuilt = {}, np.zeros_like(pupil)
    for n in range(degree + 1):
        for m in range(n % 2, n + 1, 2):
            mode = zernike_radial(n, m, rho) * np.cos(m * theta)
            norm = (n + 1) * (1 if m == 0 else 2)
            beta[n, m] = norm * np.sum(weight * pupil * mode)
            rebuilt += beta[n, m] * mode
    return beta, np.sqrt(np.sum(weight * abs(pupil - rebuilt)**2))


for degree in (4, 8, 12):
    beta_full, residual = project(degree)
    full_image = series_image(beta_full, f0, 20)[-1]
    full_error = np.max(abs(full_image - exact_image))
    assert full_error <= residual + 1e-11
    print(f"projection N={degree:2d}: max |dU| {full_error:.2e},"
          f" rms bound {residual:.2e}")

# quadrature convergence
fine = make_mesh(60, 96)
fine_pupil = np.exp(1j * (f0 * fine[0]**2 + aberration_phase(*fine[:2])))
shift = np.max(abs(direct(px, py, fine_pupil, fine).reshape(shape)
                   - exact_image))
assert shift < 1e-11
print(f"quadrature shift, 40x64 to 60x96 nodes: {shift:.1e}")

# image intensities
i20 = int(np.argmin(abs(radius_nm - 20)))
print("intensity at z=60 nm: linear / N=12 / quadrature")
for label, i, a in (("x=-20 nm", i20, -1), ("x=  0 nm", 0, 0),
                    ("x=+20 nm", i20, 0)):
    print(f" {label}: {abs(linear_image[i, a])**2:.5f} /"
          f" {abs(full_image[i, a])**2:.5f} /"
          f" {abs(exact_image[i, a])**2:.5f}")
for z in (-60.0, 0.0):
    centre = series_image(beta_full, edge_phase(z), 20)[-1, 0, 0]
    check = np.sum(weight * np.exp(1j * (edge_phase(z) * rho**2 + phi_ab)))
    assert abs(centre - check) < residual + 1e-11
    print(f"centre intensity at z={z:.0f} nm, N=12: {abs(centre)**2:.5f}")

# rounding at large defocus: same series, double against 40 digits
v_round, f_big = np.array([0.5, 1.5, 3.0]), 20.0
truth = jv(0, np.outer(v_round, x1)) @ (w1 * x1 * np.exp(1j * f_big * x1**2))
double_error = np.max(abs(series_sums(0, 0, v_round, f_big, 90)[-1] - truth))
mp.mp.dps = 40
high = [complex(mp.expj(f_big) * mp.fsum(
    mp.mpc(0, -2 * f_big)**k * mp.besselj(k + 1, v) / mp.mpf(v)**(k + 1)
    for k in range(90))) for v in v_round.tolist()]
high_error = np.max(abs(np.array(high) - truth))
assert high_error < 1e-12 and 1e-12 < double_error < 1e-6
largest = max(f_big**k / (2 * fac(k + 1)) for k in range(90))
print(f"f=20 rad, L=90: largest term bound {largest:.1e}")
print(f" error of V: double {double_error:.1e}, 40 digits {high_error:.1e}")

# sizes of neglected effects, in units of the perfect focused peak
intensity = abs(exact_image.ravel())**2
cosine = np.sqrt(1 - (aperture * rho)**2)
true_pupil = np.exp(1j * (wavenumber * defocus * (1 - cosine) + phi_ab))
true_scalar = abs(direct(px, py, true_pupil, mesh))**2
print("neglected effects, max |dI| / perfect peak:")
print(f" non-parabolic defocus {np.max(abs(true_scalar - intensity)):.1e}")
radiometric = cosine**-0.5
vector = (cosine * np.cos(theta)**2 + np.sin(theta)**2,
          (cosine - 1) * np.sin(theta) * np.cos(theta),
          -aperture * rho * np.cos(theta))
peak = np.sum(weight * radiometric * vector[0])**2
vector_image = sum(abs(direct(px, py, true_pupil * radiometric * e, mesh))**2
                   for e in vector) / peak
print(f" vector and radiometric {np.max(abs(vector_image - true_scalar)):.1e}")
half_band = 0.01
band = 0
for d in (-half_band, half_band):
    s = 1 / (1 + d)
    pupil = np.exp(1j * s * (f0 * rho**2 + phi_ab))
    band = band + abs(direct(s * px, s * py, pupil, mesh))**2 / 2
print(f" band edges +-{100 * half_band:.0f}% (rough):"
      f" {np.max(abs(band - intensity)):.1e}")
roughness, mirrors = 0.1, 6
flare = mirrors * (4 * np.pi * roughness / wavelength)**2
print(f"flare, {mirrors} mirrors, {roughness} nm rms (rough):"
      f" {100 * flare:.1f} % scattered")
blur = 4.0
h, hw = np.polynomial.hermite.hermgauss(9)
hx, hy = np.meshgrid(h, h)
scale = np.sqrt(2) * blur * aperture / wavelength
blurred = np.sum(np.outer(hw, hw).ravel() / np.pi * abs(direct(
    scale * hx.ravel(), scale * hy.ravel(),
    defocus_factor * np.exp(1j * phi_ab), mesh))**2)
print(f"resist blur sigma {blur} nm (rough): centre intensity changes"
      f" {100 * (blurred / intensity[0] - 1):.1f} %")
print("success")
```

Printed output:

```
wavelength 13.5 nm, NA 0.33, defocus 60.0 nm
image unit lambda/NA = 40.91 nm
aberration n=2 m=2: 0.5 nm = 0.2327 rad at edge
aberration n=3 m=1: 0.6 nm = 0.2793 rad at edge
aberration n=4 m=0: 0.4 nm = 0.1862 rad at edge
rms aberration 0.344 nm = 0.1603 rad
defocus parameter f = 1.5643 rad
max error, V series vs quadrature (f=3 rad): 9.4e-15
unaberrated centre intensity, L=1..5: 1.0000 1.6118 0.9624 0.7383 0.7999
unaberrated centre intensity, converged: 0.8120
error/bound at that centre, L=8: 0.990
sum of |beta|, linear pupil: 1.6981
L= 2: max |dU| 3.93e-01, bound 6.93e-01
L= 4: max |dU| 4.92e-02, bound 8.47e-02
L= 6: max |dU| 2.89e-03, bound 4.94e-03
L= 8: max |dU| 9.88e-05, bound 1.68e-04
L=10: max |dU| 2.20e-06, bound 3.73e-06
L=12: max |dU| 3.47e-08, bound 5.86e-08
powers L needed for |dU| <= 1e-08:
 z=60 nm, f=1.564 rad: bound 13, observed 13
 z=120 nm, f=3.129 rad: bound 19, observed 18
 z=240 nm, f=6.257 rad: bound 28, observed 28
linearization: max |dU| 1.18e-02, bound 1.29e-02
its ratio, full to half aberration: 3.97
projection N= 4: max |dU| 4.11e-03, rms bound 1.31e-02
projection N= 8: max |dU| 1.81e-04, rms bound 7.05e-04
projection N=12: max |dU| 2.49e-06, rms bound 2.55e-05
quadrature shift, 40x64 to 60x96 nodes: 2.5e-15
intensity at z=60 nm: linear / N=12 / quadrature
 x=-20 nm: 0.06138 / 0.05887 / 0.05887
 x=  0 nm: 0.81205 / 0.79294 / 0.79294
 x=+20 nm: 0.09911 / 0.09820 / 0.09820
centre intensity at z=-60 nm, N=12: 0.79167
centre intensity at z=0 nm, N=12: 0.97467
f=20 rad, L=90: largest term bound 1.1e+06
 error of V: double 7.6e-09, 40 digits 4.4e-15
neglected effects, max |dI| / perfect peak:
 non-parabolic defocus 3.5e-04
 vector and radiometric 1.5e-02
 band edges +-1% (rough): 8.3e-05
flare, 6 mirrors, 0.1 nm rms (rough): 5.2 % scattered
resist blur sigma 4.0 nm (rough): centre intensity changes -15.8 %
success
```
